# Heat current and entropy production of Bloch electrons

**Goal.** The electrons' entropy flux is $\mathbf j_Q/T$ to first order in the deviation from local equilibrium, and the entropy source is a sum of fluxes times forces that equals a quadratic form of the collision operator. Cover the text below each "Predict" line until you have an answer.

## 1. Premises and conventions

The electron charge is $-e$ with $e>0$, there is no magnetic field, and the crystal is homogeneous with band energy $\varepsilon_{\mathbf k}$ and velocity $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}\varepsilon$. Write

$$\int_k \equiv 2\int_{BZ}\frac{d^3k}{(2\pi)^3},\qquad \int_k\nabla_{\mathbf k}F=0\ \text{ for every smooth periodic }F .$$

The second statement holds because opposite faces of the Brillouin zone contribute equal values with opposite normals.

The occupation $f(\mathbf r,\mathbf k,t)$ obeys

$$\partial_t f+\mathbf v\cdot\nabla f-\frac{e}{\hbar}\mathbf E\cdot\nabla_{\mathbf k}f=I[f]. \tag{1}$$

Collisions take single electrons from $\mathbf k$ to $\mathbf k'$ at rate $W(\mathbf k\to\mathbf k')$, by static defects or by a lattice at rest in equilibrium at the local temperature $T(\mathbf r)$:

$$I[f]=\int_{k'}\big[W(\mathbf k'\to\mathbf k)f'(1-f)-W(\mathbf k\to\mathbf k')f(1-f')\big].$$

The local equilibrium is $f_0=[e^{(\varepsilon-\mu)/k_BT}+1]^{-1}$, with $\mu(\mathbf r)$ measured on the scale of $\varepsilon_{\mathbf k}$. Detailed balance makes

$$\Gamma(\mathbf k,\mathbf k')=W(\mathbf k\to\mathbf k')f_0(1-f_0')$$

symmetric in its arguments.

Let $\mathbf E$, $\nabla\mu$ and $\nabla T$ be of first order in a small parameter $\delta$, with each further space derivative adding one order. The deviation $g=f-f_0$ is of order $\delta$. We write it as

$$g=\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\phi=\frac{f_0(1-f_0)}{k_BT}\,\phi .$$

The currents of number, charge, energy and heat are

$$\mathbf j_N=\int_k\mathbf v f,\quad \mathbf j=-e\,\mathbf j_N,\quad \mathbf j_E=\int_k\varepsilon\,\mathbf v f,\quad \mathbf j_Q=\mathbf j_E-\mu\,\mathbf j_N .$$

For any smooth $h$, $\mathbf v\,h(\varepsilon)$ is the $\mathbf k$-gradient of a periodic function. Thus $f_0$ carries no current, and

$$\mathbf j_Q=\int_k(\varepsilon-\mu)\,\mathbf v\,g .$$

## 2. The entropy flux

The entropy per state is $s(f)=-k_B[f\ln f+(1-f)\ln(1-f)]$. Differentiate twice:

$$s'(f)=k_B\ln\frac{1-f}{f},\qquad s''(f)=-\frac{k_B}{f(1-f)} .$$

**Predict:** what is $s'(f_0)$?

Since $(1-f_0)/f_0=e^{(\varepsilon-\mu)/k_BT}$, it is $(\varepsilon-\mu)/T$. Expand the flux:

$$\mathbf J_s=\int_k\mathbf v\,s(f)=\int_k\mathbf v\,s(f_0)+\int_k\mathbf v\,\frac{\varepsilon-\mu}{T}\,g+O(g^2).$$

The first integral vanishes because $s(f_0)$ depends on $\mathbf k$ through $\varepsilon$ alone. Hence

$$\boxed{\mathbf J_s=\frac{\mathbf j_Q}{T}+O(\delta^2)} \tag{2}$$

## 3. The source from the conservation laws

**Predict:** which quantity do collisions conserve, and which can they exchange with the lattice?

Swapping $\mathbf k$ and $\mathbf k'$ reverses the sign of the collision integrand, so $\int_kI=0$: number is conserved. Energy may be exchanged. Let $P_L=\int_k\varepsilon I$ be the power per volume that the electrons receive from the lattice.

In steady state, integrate (1) over $\mathbf k$. The field term is a gradient and drops out, so $\nabla\cdot\mathbf j_N=0$. Next multiply (1) by $\varepsilon$ and integrate. Integration by parts gives $\int_k\varepsilon\nabla_{\mathbf k}f=-\hbar\,\mathbf j_N$, so

$$\nabla\cdot\mathbf j_E=-e\mathbf E\cdot\mathbf j_N+P_L=\mathbf j\cdot\mathbf E+P_L .$$

Subtract $\nabla\cdot(\mu\,\mathbf j_N)=\mathbf j_N\cdot\nabla\mu=-\mathbf j\cdot\nabla\mu/e$:

$$\nabla\cdot\mathbf j_Q=\mathbf j\cdot\boldsymbol{\mathcal E}+P_L,\qquad \boldsymbol{\mathcal E}=\mathbf E+\frac{\nabla\mu}{e}.$$

The lattice, at temperature $T$, loses entropy at the rate $P_L/T$ when it gives up $P_L$. The entropy created by the collisions is therefore the electrons' gain minus this transfer. In steady state the electrons' gain flows away as $\nabla\cdot\mathbf J_s$, so the source is

$$\mathcal P=\nabla\cdot\mathbf J_s-\frac{P_L}{T}.$$

**Predict:** insert (2). Does $P_L$ survive?

The product rule gives $\nabla\cdot(\mathbf j_Q/T)=(\mathbf j\cdot\boldsymbol{\mathcal E}+P_L)/T+\mathbf j_Q\cdot\nabla(1/T)$, and $P_L$ cancels. The terms omitted in (2) are of order $\delta^2$, so their divergence is of order $\delta^3$:

$$\boxed{\mathcal P=\frac{\mathbf j\cdot\boldsymbol{\mathcal E}}{T}+\mathbf j_Q\cdot\nabla\frac1T+O(\delta^3)} \tag{3}$$

## 4. The source from the collisions

First linearise $I$. With $\phi'=\phi(\mathbf k')$,

$$f'(1-f)=f_0'(1-f_0)\Big[1+\frac{(1-f_0')\phi'-f_0\phi}{k_BT}\Big]+O(\delta^2),$$

and the reverse product follows by exchanging primed and unprimed quantities. The zeroth-order terms cancel by detailed balance. In the difference, $\phi'$ has the coefficient $(1-f_0')+f_0'=1$ and $\phi$ has the coefficient $-f_0-(1-f_0)=-1$. Thus $I=-C\phi+O(\delta^2)$, where

$$C\phi=\frac1{k_BT}\int_{k'}\Gamma(\mathbf k,\mathbf k')(\phi-\phi').$$

With $(a,b)=\int_k ab$, averaging the expression with its copy under $\mathbf k\leftrightarrow\mathbf k'$ gives

$$(\phi,C\phi)=\frac1{2k_BT}\int_k\int_{k'}\Gamma\,(\phi-\phi')^2\ \ge 0. \tag{4}$$

Now multiply (1) by $s'(f)$ and integrate. The field term contains $s'(f)\nabla_{\mathbf k}f=\nabla_{\mathbf k}s(f)$ and vanishes. In steady state, $\nabla\cdot\mathbf J_s=\int_ks'(f)I$.

**Predict:** expand $s'(f)$ to first order. What does the correction become in terms of $\phi$?

$$s'(f)=\frac{\varepsilon-\mu}{T}-\frac{k_B\,g}{f_0(1-f_0)}+O(\delta^2)=\frac{\varepsilon-\mu}{T}-\frac{\phi}{T}+O(\delta^2).$$

The first term, integrated against $I$, gives $P_L/T$ because number is conserved. The second gives $(\phi,C\phi)/T$ to second order. Since $I$ is itself of order $\delta$, the remainder is of order $\delta^3$. Subtracting $P_L/T$ leaves

$$\boxed{\mathcal P=\frac{(\phi,C\phi)}{T}+O(\delta^3)} \tag{5}$$

The factor $1/T$ belongs to the convention that $\phi$ is an energy. By (4), the leading source cannot be negative.

## 5. Joining the two forms

The linearised Boltzmann equation shows the equality directly. Differentiating $f_0$ gives

$$\nabla f_0=\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\Big[\nabla\mu+\frac{\varepsilon-\mu}{T}\nabla T\Big].$$

The field acting on $f_0$ adds $e\mathbf E$ inside the bracket. The terms with $\nabla g$ and $\mathbf E\cdot\nabla_{\mathbf k}g$ are of second order. Thus, in steady state,

$$\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\mathbf v\cdot\Big[e\boldsymbol{\mathcal E}+\frac{\varepsilon-\mu}{T}\nabla T\Big]=-C\phi. \tag{6}$$

**Predict:** by what should you multiply (6) to obtain currents?

Multiply by $\phi$ and integrate. The left side becomes $e\,\mathbf j_N\cdot\boldsymbol{\mathcal E}+\mathbf j_Q\cdot\nabla T/T$, so

$$(\phi,C\phi)=\mathbf j\cdot\boldsymbol{\mathcal E}-\mathbf j_Q\cdot\frac{\nabla T}{T}.$$

Division by $T$ reproduces (3), since $\nabla(1/T)=-\nabla T/T^2$.

## 6. A solvable metal line

Let the forces point along $x$. Take elastic scattering that spreads electrons uniformly over the surface of constant energy:

$$C\phi=\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\frac{\phi-\bar\phi}{\tau(\varepsilon)},$$

where $\bar\phi$ is the average of $\phi$ over that surface, weighted by the density of states. This corresponds to a symmetric $\Gamma$ proportional to $\delta(\varepsilon-\varepsilon')$, so Section 4 applies, with $P_L=0$. The average of $v_x$ over the surface vanishes by the gradient argument of Section 1. The solution of (6) with $\bar\phi=0$ is

$$\phi=-\tau v_x\Big[e\mathcal E+\frac{\varepsilon-\mu}{T}\,T'\Big],\qquad T'=\frac{dT}{dx}.$$

Define $K_n=\int_k(-\partial f_0/\partial\varepsilon)\,\tau v_x^2(\varepsilon-\mu)^n$. The currents are

$$j=e^2K_0\mathcal E+eK_1\frac{T'}{T},\qquad j_Q=-eK_1\mathcal E-K_2\frac{T'}{T}.$$

With $\sigma=e^2K_0$, $S=-K_1/(eTK_0)$ and $\kappa=(K_2-K_1^2/K_0)/T$, eliminating $\mathcal E$ gives

$$\mathcal E=\frac j\sigma+ST',\qquad j_Q=TSj-\kappa T'. \tag{7}$$

**Predict:** put (7) into (3). What happens to the terms in $S$?

They cancel:

$$\mathcal P=\frac{j^2}{\sigma T}+\frac{\kappa T'^2}{T^2}. \tag{8}$$

To evaluate the coefficients, assume the transport function

$$\Xi(\varepsilon)=e^2\int_k\tau v_x^2\,\delta(\varepsilon-\varepsilon_{\mathbf k})=\Xi_0\,e^{(\varepsilon-\mu)/w}$$

and extend it to all energies. Put $y=(\varepsilon-\mu)/k_BT$ and $b=k_BT/w$ with $|b|<1$. The substitution $u=f_0$ turns the zeroth moment into a beta integral:

$$M_0=\int_{-\infty}^{\infty}\frac{e^{by}\,dy}{4\cosh^2(y/2)}=\int_0^1u^{-b}(1-u)^b\,du=\frac{\pi b}{\sin\pi b}.$$

Each derivative with respect to $b$ brings down one factor $y$, so $e^2K_n=\Xi_0(k_BT)^n\,d^nM_0/db^n$. The first and second derivatives of $\ln M_0$ then yield

$$\sigma=\Xi_0\frac{\pi b}{\sin\pi b},\qquad S=-\frac{k_B}{e}\Big(\frac1b-\pi\cot\pi b\Big),$$

$$\kappa=\sigma T\Big(\frac{k_B}{e}\Big)^2\Big(\frac{\pi^2}{\sin^2\pi b}-\frac1{b^2}\Big).$$

## 7. Illustration: a Cu–constantan junction in chip wiring

Two metal lines meet end to end on a chip. Model line A stands for the copper and model line B for the constantan. Both follow Section 6 with assumed parameters, so the results belong to the model:

| Line | Assumed $\Xi_0$ (S/m) | Assumed $w$ (eV) |
|---|---:|---:|
| A | 5 × 10⁷ | −4 |
| B | 2 × 10⁶ | 0.2 |

The junction is at 300 K, and a current density of 10⁹ A/m² flows from A to B, along $+x$.

**First, the junction.** Let $T'=0$ on both of its faces. Then $j_Q=TSj$ on each side:

| Line | $S$ (V/K) | $j_Q$ (W/mm²) |
|---|---:|---:|
| A | 1.83 × 10⁻⁶ | 0.550 |
| B | −3.71 × 10⁻⁵ | −11.1 |

**Predict:** does the junction give off heat or take it up?

The signs of $j_Q$ show heat arriving from both sides. With the electrostatic potential $\Phi$, the total energy flux is $j_E-e\Phi j_N=j_Q+(\mu-e\Phi)j_N$. Assume that $\mu-e\Phi$, measured from a common zero, is continuous across the junction. Since $j_N$ is continuous too, the heat given to surroundings at $T$ is the drop in $j_Q$:

$$q=T(S_A-S_B)\,j,$$

which is 11.7 W/mm². The entropy flux drops by $q/T$, the amount the surroundings receive, so this model interface creates no entropy.

**Next, the interior of line B.** Choose a cross-section at the same temperature and current density, with a local gradient $T'$ of 10⁶ K/m. The model gives $\sigma$ = 2.06 × 10⁶ S/m and $\kappa$ = 15.6 W/(m K). Equation (7) then gives $\mathcal E$ = 449 V/m and $j_Q$ = −26.7 W/mm².

The two terms of (3) are

- $j\mathcal E/T$ = 1.50 W/(K mm³),
- $-j_QT'/T^2$ = 0.297 W/(K mm³).

Their sum is $\mathcal P$ = 1.79 W/(K mm³).

**Predict:** what must the collision operator give?

Inserting $\phi$ into (5) leaves a single integral:

$$\frac{(\phi,C\phi)}T=\frac{\Xi_0}{T}\int_{-\infty}^{\infty}\frac{e^{by}}{4\cosh^2(y/2)}\Big(\mathcal E+\frac{k_B}{e}\,y\,T'\Big)^2dy .$$

Its numerical value is 1.79 W/(K mm³), in agreement with the sum of fluxes times forces.